**Testing the route from Kadanoff-Baym to Boltzmann**

The program tests the Boltzmann equation with golden-rule rates $2\pi W\delta(\varepsilon_p-\varepsilon_{p'})$, where $W(q)=n_i|v(q)|^2$, $n_i$ is the impurity density and $v$ the impurity potential. It asserts the orders of the gradient remainders, the operator form of the kinetic equation on random matrices, and the off-shell occupation formula against diagonalization. Waves among explicit two-dimensional impurities must reproduce the total and transport rates within 10%; the output shows differences below 1%. Further assertions cover the cubic exponent in a uniform force, the transport time on an angular grid, and the weak-potential limit of partial-wave scattering. The broadening shift is compared with the frequency slope of the real self-energy, and the static response with its leading gradient correction. For the model gas the output gives a transport time of 160 fs and a resistivity of 0.284 µΩ cm. Among the discarded effects sized there, failure of the Born approximation is the largest, at about 3% for repulsive impurities.

## Numerical verification

```python
# RESULT UNDER TEST: to first order in gradients and in the level width, the
# Kadanoff-Baym equation for electrons among random impurities becomes
#   df/dt + p.grad_r f - grad_r U.grad_p f
#     = int d3p'/(2 pi)^3 2 pi W(p-p') delta(e_p - e_p') (f_p' - f_p),
# with W(q) = n_imp |v(q)|^2.  Units: hbar = m = e = 1 (Hartree atomic units).
# Symbols: G retarded/lesser functions, Sigma self-energies, S = Re Sigma,
# Gamma = -2 Im Sigma (level width), A = -2 Im G (spectral weight), P = Re G.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.fft import fft2, ifft2
from scipy.integrate import quad, solve_ivp
from scipy.special import i0, spherical_jn, spherical_yn

rng = np.random.default_rng(12)

# ---- 1. Wigner transform of an operator product, by direct quadrature ----
def slow_a(u):
    return 2 + np.sin(u)

def slow_b(u):
    return 1.5 + np.cos(u)

def product_remainders(scale, sign):
    """sign=+1: pair (x,p), phase exp(+ips); sign=-1: pair (t,omega)."""
    u0, p, shift = 0.4, 0.9, 0.5
    centre = u0 / scale
    grid = np.arange(-12, 12.05, 0.1)
    s, y = np.meshgrid(grid, grid + centre, indexing="ij")
    left, right = centre + s / 2, centre - s / 2

    def kernel_a(x1, x2):
        return (slow_a(scale * (x1 + x2) / 2)
                * np.exp(-(x1 - x2)**2 / 2) / np.sqrt(2 * np.pi))

    def kernel_b(x1, x2):
        return (slow_b(scale * (x1 + x2) / 2)
                * np.exp(sign * 1j * shift * (x1 - x2) - (x1 - x2)**2 / 2)
                / np.sqrt(2 * np.pi))

    phase = np.exp(-sign * 1j * p * s)
    ab = np.sum(phase * kernel_a(left, y) * kernel_b(y, right)) * 0.01
    ba = np.sum(phase * kernel_b(left, y) * kernel_a(y, right)) * 0.01
    ga, gb = np.exp(-p**2 / 2), np.exp(-(p - shift)**2 / 2)
    a, b = slow_a(u0) * ga, slow_b(u0) * gb
    a_x, b_x = scale * np.cos(u0) * ga, -scale * np.sin(u0) * gb
    a_p, b_p = -p * a, -(p - shift) * b
    bracket = sign * (a_x * b_p - a_p * b_x)
    return abs(ab - a * b - 0.5j * bracket), abs(ab - ba - 1j * bracket)

orders = []
for sign in (1, -1):
    coarse = product_remainders(0.1, sign)
    fine = product_remainders(0.05, sign)
    orders.append([np.log2(coarse[i] / fine[i]) for i in (0, 1)])
orders = np.array(orders)
assert np.all(abs(orders[:, 0] - 2) < 0.1)
assert np.all(abs(orders[:, 1] - 3) < 0.1)

# ---- 2. Operator form of the kinetic equation, on random matrices ----
def random_matrix(size=6):
    return rng.normal(size=(size, size)) + 1j * rng.normal(size=(size, size))

def hermitian():
    m = random_matrix()
    return (m + m.conj().T) / 2

root1, root2 = random_matrix(), random_matrix()
gamma_op = root1 @ root1.conj().T
sigma_less = 1j * root2 @ root2.conj().T
s_op = hermitian()
g0_inverse = 0.3 * np.eye(6) - hermitian()
g_ret = np.linalg.inv(g0_inverse - s_op + 0.5j * gamma_op)
g_adv = g_ret.conj().T
g_less = g_ret @ sigma_less @ g_adv
p_op, a_op = (g_ret + g_adv) / 2, 1j * (g_ret - g_adv)

def comm(a, b):
    return a @ b - b @ a

def anti(a, b):
    return a @ b + b @ a

drift = comm(g0_inverse - s_op, g_less) - comm(sigma_less, p_op)
collision = 0.5j * (anti(a_op, sigma_less) - anti(gamma_op, g_less))
identity_error = np.max(abs(drift - collision)) / np.max(abs(drift))
assert identity_error < 1e-9

# ---- 3. Golden rule against waves among explicit impurities (2D) ----
# Equal mean densities of repulsive and attractive impurities: third cumulants cancel.
n_grid, mode, dt, n_steps, n_samples = 144, 24, 0.5, 80, 40
box = 2 * np.pi * mode                      # plane wave of wavenumber 1
dx = box / n_grid
k_axis = 2 * np.pi * np.fft.fftfreq(n_grid, dx)
kx, ky = np.meshgrid(k_axis, k_axis, indexing="ij")
density_2d, w0_2d, range_sq = 1.0, 0.05, 0.5
v_q = np.sqrt(w0_2d / density_2d) * np.exp(-(kx**2 + ky**2) * range_sq / 2)
v_q[0, 0] = 0.0                             # a constant only shifts the phase
kinetic = np.exp(-0.5j * dt * (kx**2 + ky**2))
times, amplitude, momentum = [], [], []
for sample in range(n_samples):
    mean_count = density_2d * dx**2 / 2
    counts = (rng.poisson(mean_count, (n_grid, n_grid))
              - rng.poisson(mean_count, (n_grid, n_grid)))
    potential = ifft2(fft2(counts) * v_q).real / dx**2
    kick = np.exp(-1j * dt * potential)
    psi = np.zeros((n_grid, n_grid), complex)
    psi[mode, 0] = 1.0
    amp_row, mom_row, times = [], [], []
    for step in range(1, n_steps + 1):
        psi = fft2(kick * ifft2(psi)) * kinetic
        if step >= 16 and step % 4 == 0:
            t = step * dt
            times.append(t)
            amp_row.append(psi[mode, 0] * np.exp(0.5j * t))
            mom_row.append(np.sum(kx * abs(psi)**2))
    amplitude.append(amp_row)
    momentum.append(mom_row)
survival = abs(np.mean(amplitude, axis=0))**2
rate_total_wave = -np.polyfit(times, np.log(survival), 1)[0]
rate_tr_wave = -np.polyfit(times, np.log(np.mean(momentum, axis=0)), 1)[0]

def w_2d(theta):
    return w0_2d * np.exp(-2 * range_sq * (1 - np.cos(theta)))

rate_total_2d = quad(w_2d, 0, 2 * np.pi)[0] / (2 * np.pi)
rate_tr_2d = quad(lambda th: w_2d(th) * (1 - np.cos(th)),
                  0, 2 * np.pi)[0] / (2 * np.pi)
# 10 %: finite box, finite sample and corrections of order width/energy
assert abs(rate_total_wave / rate_total_2d - 1) < 0.10
assert abs(rate_tr_wave / rate_tr_2d - 1) < 0.10

# ---- 4. Off-shell part of the momentum occupation, by diagonalization ----
levels = np.array([-1.0, -0.3, 0.2, 0.9, 1.7])
coupling = rng.normal(size=(5, 5))
coupling = (coupling + coupling.T) / 2
np.fill_diagonal(coupling, 0)

def fermi(e):
    return 1 / (1 + np.exp(3 * e))

def exact_occupation(strength):
    e, vec = np.linalg.eigh(np.diag(levels) + strength * coupling)
    return (vec**2) @ fermi(e)

eta = 0.01
exact_occ = (exact_occupation(eta) + exact_occupation(-eta)) / 2
gap = levels[:, None] - levels[None, :] + np.eye(5)   # diagonal is unused
weight = (eta * coupling)**2
quasi = fermi(levels + np.sum(weight / gap, axis=1))
off_shell = np.sum(weight * (fermi(levels)[None, :]
                             - fermi(levels)[:, None]) / gap**2, axis=1)
occ_error = np.max(abs(exact_occ - quasi - off_shell)) / np.max(abs(off_shell))
assert occ_error < 0.01

# ---- 5. Uniform force: cubic exponent of the spectral weight ----
x, p, force_s, t_s = sp.symbols("x p F t", real=True)

def star(a, b, max_order=4):
    total = 0
    for n in range(max_order + 1):
        for j in range(n + 1):
            da = sp.diff(sp.diff(a, x, n - j), p, j)
            db = sp.diff(sp.diff(b, p, n - j), x, j)
            total += ((sp.I / 2)**n / sp.factorial(n)
                      * sp.binomial(n, j) * (-1)**j * da * db)
    return sp.expand(total)

h_sym = p**2 / 2 + force_s * x
third_moment = sp.simplify(star(star(h_sym, h_sym), h_sym) - sp.expand(h_sym**3))
airy_cube = force_s**2 / 8
airy_factor = sp.exp(-sp.I * airy_cube * t_s**3 / 3)
airy_coeff = sp.diff(airy_factor, t_s, 3).subs(t_s, 0) / 6
assert sp.simplify((-sp.I)**3 * third_moment / 6 - airy_coeff) == 0

# ---- 6. Worked example: degenerate 3D gas with Gaussian impurities ----
k_f, height, reach, n_imp, force = 0.7, 0.05, 1.5, 1e-3, 1e-9
e_f = k_f**2 / 2
n_el = k_f**3 / (3 * np.pi**2)
v_zero = height * (2 * np.pi)**1.5 * reach**3
w_zero = n_imp * v_zero**2

def w_shell(mu):
    return w_zero * np.exp(-2 * (k_f * reach)**2 * (1 - mu))

gamma = k_f / (2 * np.pi) * quad(w_shell, -1, 1, epsabs=1e-14)[0]
rate_tr = k_f / (2 * np.pi) * quad(lambda m: w_shell(m) * (1 - m),
                                   -1, 1, epsabs=1e-14)[0]
tau_tr = 1 / rate_tr
path_tr, path_single = k_f * tau_tr, k_f / gamma
resistivity = 1 / (n_el * tau_tr)

# linearized Boltzmann equation solved on an angular grid
mu, wt = np.polynomial.legendre.leggauss(32)
z = 2 * (k_f * reach)**2
sine = np.sqrt(1 - mu**2)
jump = (k_f * w_zero / (2 * np.pi) * np.exp(-z * (1 - np.outer(mu, mu)))
        * i0(z * np.outer(sine, sine)) * wt[None, :])
operator = jump - np.diag(jump.sum(axis=1))
response = np.linalg.lstsq(operator / rate_tr, mu, rcond=1e-10)[0] / rate_tr
tau_grid = -np.sum(wt * mu * response) / np.sum(wt * mu**2)
assert abs(tau_grid / tau_tr - 1) < 1e-6
assert np.max(abs(response + tau_grid * mu)) < 1e-6 * tau_grid

# ---- 7. Born rate against partial-wave scattering ----
def transport_cross_section(v_height, l_max=9):
    start, end = 0.01, 9.0
    arg, phases = k_f * end, []
    for l in range(l_max + 1):
        def radial(r, u, l=l):
            v = v_height * np.exp(-r**2 / (2 * reach**2))
            return [u[1], (l * (l + 1) / r**2 + 2 * v - k_f**2) * u[0]]
        sol = solve_ivp(radial, (start, end), [1.0, (l + 1) / start],
                        method="DOP853", rtol=1e-10, atol=1e-12)
        u, du = sol.y[:, -1]
        j, y = spherical_jn(l, arg), spherical_yn(l, arg)
        dj = j + arg * spherical_jn(l, arg, derivative=True)
        dy = y + arg * spherical_yn(l, arg, derivative=True)
        phases.append(np.arctan((u * k_f * dj - du * arg * j)
                                / (u * k_f * dy - du * arg * y)))
    phases = np.array(phases)
    ls = np.arange(l_max)
    return 4 * np.pi / k_f**2 * np.sum(
        (ls + 1) * np.sin(phases[:-1] - phases[1:])**2)

born_cross = rate_tr / (n_imp * k_f)

def wave_to_born(factor):
    return transport_cross_section(factor * height) / (factor**2 * born_cross)

ratio_weak = wave_to_born(0.02)
ratio_repulsive, ratio_attractive = wave_to_born(1.0), wave_to_born(-1.0)
dev_plus, dev_minus = wave_to_born(0.1) - 1, wave_to_born(-0.1) - 1
assert abs(ratio_weak - 1) < 0.01
assert abs(dev_plus + dev_minus) < 0.3 * abs(dev_plus)   # leading error is odd

# ---- 8. Collisional broadening and the frequency slope of S ----
def relative_width(energy):
    """Gamma(k_f, energy) divided by its value on the energy shell."""
    k = np.sqrt(2 * energy)
    value = (np.exp(-(reach * (k - k_f))**2)
             - np.exp(-(reach * (k + k_f))**2))
    return w_zero * value / (4 * np.pi * reach**2 * k_f) / gamma

assert abs(relative_width(e_f) - 1) < 1e-8

def broadening_shift(width):
    def integrand(e):
        return relative_width(e) * width / np.pi / ((e - e_f)**2 + width**2)
    marks = [e_f] + [e_f + c * width for c in (-100, -10, 10, 100)]
    return quad(integrand, 0, 6, points=marks, limit=1000,
                epsabs=1e-11, epsrel=1e-10)[0] - 1

shift_full, shift_tenth = broadening_shift(gamma), broadening_shift(gamma / 10)
assert 9 < shift_full / shift_tenth < 11

def real_self_energy(omega):
    principal = quad(relative_width, 0, 6, weight="cauchy", wvar=omega,
                     limit=500, epsabs=1e-11, epsrel=1e-10)[0]
    return -gamma * principal / (2 * np.pi)

step_w = 0.01
s_slope = (real_self_energy(e_f + step_w)
           - real_self_energy(e_f - step_w)) / (2 * step_w)
assert abs(-2 * s_slope / shift_full - 1) < 0.02

# ---- 9. Leading dropped gradient term in the static density response ----
q_pot = 0.1
full_response = quad(lambda k: k * np.log(abs((k + q_pot / 2) / (k - q_pot / 2))),
                     0, k_f, points=[q_pot / 2], limit=500,
                     epsabs=1e-12)[0] / (q_pot * k_f)
gradient_loss = q_pot**2 / (12 * k_f**2)
assert abs((1 - full_response) / gradient_loss - 1) < 0.01

# ---- output ----
au_time = const.physical_constants["atomic unit of time"][0]
au_field = const.physical_constants["atomic unit of electric field"][0]
bohr = const.physical_constants["Bohr radius"][0]
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
au_resistivity = const.hbar * bohr / const.e**2
airy_width = (force**2 / 8)**(1 / 3)

print("TESTS OF THE DERIVATION")
print(f"remainder order, product (space, time): {orders[0,0]:.3f}, {orders[1,0]:.3f}")
print(f"remainder order, commutator (space, time): {orders[0,1]:.3f}, {orders[1,1]:.3f}")
print(f"operator identity, relative error: {identity_error:.1e}")
print(f"2D impurity samples: {n_samples}, box side {box:.1f} bohr")
print(f"2D total rate, waves: {rate_total_wave:.5f} 1/au time")
print(f"2D total rate, golden rule: {rate_total_2d:.5f} 1/au time")
print(f"2D transport rate, waves: {rate_tr_wave:.5f} 1/au time")
print(f"2D transport rate, golden rule: {rate_tr_2d:.5f} 1/au time")
print(f"off-shell occupation, relative error: {occ_error:.1e}")
print(f"third central moment of spectral weight in a force F: {third_moment}")
print("WORKED EXAMPLE: INPUTS")
print(f"Fermi wavenumber: {k_f} 1/bohr")
print(f"impurity height, range: {height} hartree, {reach} bohr")
print(f"impurity density: {n_imp:.1e} 1/bohr^3")
print(f"force: {force:.1e} au = {force*au_field:.1f} V/m times e")
print("WORKED EXAMPLE: RESULTS")
print(f"Fermi energy: {e_f:.4f} hartree")
print(f"electron density: {n_el:.5f} 1/bohr^3")
print(f"v(q=0): {v_zero:.4f} hartree bohr^3")
print(f"W(q=0): {w_zero:.5e} hartree^2 bohr^3")
print(f"level width Gamma: {gamma:.4e} hartree = {gamma*hartree_ev*1e3:.3f} meV")
print(f"transport rate: {rate_tr:.4e} 1/au time")
print(f"transport time: {tau_tr:.1f} au = {tau_tr*au_time*1e15:.1f} fs")
print(f"transport time from angular grid: {tau_grid:.1f} au")
print(f"transport mean free path: {path_tr:.1f} bohr = {path_tr*bohr*1e9:.1f} nm")
print(f"resistivity: {resistivity:.5f} au = {resistivity*au_resistivity*1e8:.4f} microohm cm")
print(f"drift velocity: {force*tau_tr:.3e} au")
print("SIZES OF DISCARDED EFFECTS")
print(f"partial-wave/Born transport rate, 2% strength: {ratio_weak:.5f}")
print(f"partial-wave/Born transport rate, repulsive: {ratio_repulsive:.4f}")
print(f"partial-wave/Born transport rate, attractive: {ratio_attractive:.4f}")
print(f"crossed diagrams, 1/(k_F l), l = v_F/Gamma: {1/(k_f*path_single):.3e}")
print(f"Gamma / Fermi energy: {gamma/e_f:.3e}")
print(f"relative change of total rate by broadening, two Lorentzians of equal constant width: {shift_full:.3e}")
print(f"frequency slope of S on shell: {s_slope:.3e}")
print(f"Airy width: {airy_width:.3e} hartree; over Gamma: {airy_width/gamma:.3e}")
print(f"force x transport path / Fermi energy: {force*path_tr/e_f:.3e}")
print(f"potential wavenumber for gradient test: {q_pot} 1/bohr")
print(f"static response lost, full integral: {1-full_response:.4e}")
print(f"static response lost, leading gradient term: {gradient_loss:.4e}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
TESTS OF THE DERIVATION
remainder order, product (space, time): 2.001, 2.001
remainder order, commutator (space, time): 2.999, 2.999
operator identity, relative error: 1.8e-15
2D impurity samples: 40, box side 150.8 bohr
2D total rate, waves: 0.02313 1/au time
2D total rate, golden rule: 0.02329 1/au time
2D transport rate, waves: 0.01286 1/au time
2D transport rate, golden rule: 0.01289 1/au time
off-shell occupation, relative error: 9.5e-05
third central moment of spectral weight in a force F: -F**2/4
WORKED EXAMPLE: INPUTS
Fermi wavenumber: 0.7 1/bohr
impurity height, range: 0.05 hartree, 1.5 bohr
impurity density: 1.0e-03 1/bohr^3
force: 1.0e-09 au = 514.2 V/m times e
WORKED EXAMPLE: RESULTS
Fermi energy: 0.2450 hartree
electron density: 0.01158 1/bohr^3
v(q=0): 2.6577 hartree bohr^3
W(q=0): 7.06362e-03 hartree^2 bohr^3
level width Gamma: 3.5255e-04 hartree = 9.593 meV
transport rate: 1.5121e-04 1/au time
transport time: 6613.2 au = 160.0 fs
transport time from angular grid: 6613.2 au
transport mean free path: 4629.3 bohr = 245.0 nm
resistivity: 0.01305 au = 0.2838 microohm cm
drift velocity: 6.613e-06 au
SIZES OF DISCARDED EFFECTS
partial-wave/Born transport rate, 2% strength: 0.99968
partial-wave/Born transport rate, repulsive: 0.9717
partial-wave/Born transport rate, attractive: 1.0137
crossed diagrams, 1/(k_F l), l = v_F/Gamma: 7.195e-04
Gamma / Fermi energy: 1.439e-03
relative change of total rate by broadening, two Lorentzians of equal constant width: -1.021e-03
frequency slope of S on shell: 5.108e-04
Airy width: 5.000e-07 hartree; over Gamma: 1.418e-03
force x transport path / Fermi energy: 1.889e-05
potential wavenumber for gradient test: 0.1 1/bohr
static response lost, full integral: 1.7024e-03
static response lost, leading gradient term: 1.7007e-03
ALL CHECKS PASSED
```
